**Unitarity-limited d-wave impurity resistivity in copper**

The program tests the free-electron result $\rho=(20\pi c/k_F)\sin^2\delta_2$ in Hartree atomic units, where $c$ is the atomic fraction of impurities, $k_F$ the Fermi wave number and $\delta_2$ the d-wave phase shift. It solves the linearized Boltzmann equation as a matrix problem on the Fermi sphere and asserts agreement with the phase-shift formula for d-only and mixed s, p and d phases. For a d-only square well it asserts that the scattering amplitude reaches the unitarity limit, and that level counts in large boxes follow Friedel's rule to within 0.03 level per orbital and spin. A scan over phases asserts that the largest s-p-d phase sum is 6, compared with 5 for a resonant d wave alone. The output gives 18.92 microohm cm for one atomic percent of resonant impurities in copper with a rounded lattice constant of 3.6 angstrom. In the nonmagnetic d-only model the resistivity peaks at chromium among the elements from Ti to Ni. A frozen moment of three Bohr magnetons lowers the resonant value to 6.54 microohm cm.

## Verification by program

```python
"""
Result under test: for dilute impurities in a free-electron metal with one
electron per atom, a d-wave phase shift delta_2 alone gives
    rho = 20 pi c sin(delta_2)^2 / k_F      (Hartree atomic units),
about 19 microohm cm per atomic percent in copper at delta_2 = pi/2.
c: atomic fraction of impurities; k_F: Fermi wave number; rho: resistivity.
Phase shifts are listed as [delta_0, delta_1, delta_2], in radians.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq
from scipy.special import eval_legendre, spherical_jn, spherical_yn

bohr = const.physical_constants["Bohr radius"][0]
resistivity_unit = const.hbar * bohr / const.e**2 * 1e8  # microohm cm

lattice_angstrom = 3.6   # rounded lattice constant of fcc copper
fraction = 0.01
lattice = lattice_angstrom * 1e-10 / bohr
density = 4 / lattice**3
k_fermi = (3 * np.pi**2 * density) ** (1 / 3)


def amplitude(phases, cosine):
    """Elastic scattering amplitude at the Fermi level."""
    total = 0j
    for l, delta in enumerate(phases):
        total = total + ((2 * l + 1) * np.exp(1j * delta) * np.sin(delta)
                         * eval_legendre(l, cosine))
    return total / k_fermi


def phase_sum(phases):
    """Sum over l of (l+1) sin^2(delta_l - delta_(l+1))."""
    padded = np.append(phases, 0.0)
    weights = np.arange(1, len(padded))
    return np.sum(weights * np.sin(padded[:-1] - padded[1:]) ** 2)


def rho_formula(phases):
    return 4 * np.pi * fraction * phase_sum(phases) / k_fermi


# Quadrature on the Fermi sphere: Gauss-Legendre times uniform azimuth.
nodes, node_weights = np.polynomial.legendre.leggauss(8)
azimuths = 2 * np.pi * np.arange(16) / 16
z_dir = np.repeat(nodes, 16)
angle = np.tile(azimuths, 8)
sphere_weights = np.repeat(node_weights, 16) * 2 * np.pi / 16
radial_part = np.sqrt(1 - z_dir**2)
directions = np.array([radial_part * np.cos(angle),
                       radial_part * np.sin(angle), z_dir]).T
cosines = np.clip(directions @ directions.T, -1, 1)


def rho_boltzmann(phases):
    """Solve the linearized Boltzmann equation in a unit field along z."""
    rates = (fraction * density * k_fermi
             * np.abs(amplitude(phases, cosines)) ** 2 * sphere_weights)
    collision = np.diag(rates.sum(axis=1)) - rates
    velocity_z = k_fermi * z_dir
    deviation = np.linalg.lstsq(collision, -velocity_z, rcond=1e-10)[0]
    average = np.sum(sphere_weights * velocity_z * deviation) / (4 * np.pi)
    conductivity = -k_fermi / np.pi**2 * average
    return 1 / conductivity


# Resistivity from the kinetic equation against the phase-shift formula.
resonant = [0.0, 0.0, np.pi / 2]
mixed = [0.3, 0.1, np.pi / 2]
for trial in (resonant, mixed, [0.7, -0.4, 1.1], [1.2, 0.5, 2.3]):
    assert np.isclose(rho_boltzmann(trial), rho_formula(trial), rtol=1e-9)
rho_limit = 20 * np.pi * fraction / k_fermi
assert np.isclose(rho_boltzmann(resonant), rho_limit, rtol=1e-9)
assert abs(rho_limit * resistivity_unit - 19) < 0.5

# Transport and total cross sections by angular quadrature.
intensity = np.abs(amplitude(resonant, nodes)) ** 2
sigma_total = 2 * np.pi * np.sum(node_weights * intensity)
sigma_transport = 2 * np.pi * np.sum(node_weights * intensity * (1 - nodes))
assert np.isclose(sigma_total, sigma_transport, rtol=1e-11)
assert np.isclose(sigma_transport, 20 * np.pi / k_fermi**2, rtol=1e-11)
mean_free_path = 1 / (fraction * density * sigma_transport)
assert k_fermi * mean_free_path > 10

# A square well acting on l = 2 only, tuned to its first resonance at k_F.
well_radius = 2.0
x_out = k_fermi * well_radius
outer_slope = (x_out * spherical_yn(2, x_out, derivative=True)
               / spherical_yn(2, x_out))


def slope_mismatch(x_in):
    return (x_in * spherical_jn(2, x_in, derivative=True)
            / spherical_jn(2, x_in) - outer_slope)


q_resonant = brentq(slope_mismatch, 3.0, 4.4934) / well_radius
depth_resonant = (q_resonant**2 - k_fermi**2) / 2


def well_phase(depth):
    """d-wave phase shift in [0, pi) from matching at the well edge."""
    q = np.sqrt(k_fermi**2 + 2 * depth)
    inside = spherical_jn(2, q * well_radius)
    slope = q * spherical_jn(2, q * well_radius, derivative=True)
    top = (k_fermi * spherical_jn(2, x_out, derivative=True) * inside
           - spherical_jn(2, x_out) * slope)
    bottom = (k_fermi * spherical_yn(2, x_out, derivative=True) * inside
              - spherical_yn(2, x_out) * slope)
    return np.arctan2(top, bottom) % np.pi


# The integral formula for the amplitude must give sin(delta_2) = 1.
inner_scale = (-spherical_yn(2, x_out)
               / spherical_jn(2, q_resonant * well_radius))
overlap = quad(lambda r: r**2 * spherical_jn(2, k_fermi * r)
               * spherical_jn(2, q_resonant * r), 0, well_radius)[0]
sine_integral = 2 * k_fermi * depth_resonant * inner_scale * overlap
assert np.isclose(sine_integral, 1, atol=1e-8)

# Friedel rule: extra levels below the Fermi energy, averaged over box radii.
step = well_radius / 40.5    # the well edge lies midway between grid points
period = round(np.pi / k_fermi / step)


def levels_below_fermi(depth, size):
    r = step * np.arange(1, size + 1)
    diagonal = 1 / step**2 + 3 / r**2 - depth * (r < well_radius)
    off_diagonal = np.full(size - 1, -0.5 / step**2)
    return len(eigvalsh_tridiagonal(
        diagonal, off_diagonal, select="v",
        select_range=(-depth - 1, k_fermi**2 / 2)))


sizes = range(1500, 1500 + period)
free_levels = np.array([levels_below_fermi(0.0, size) for size in sizes])
extra_levels = []
for depth in (depth_resonant, 0.95 * depth_resonant):
    filled = np.array([levels_below_fermi(depth, size) for size in sizes])
    extra_levels.append(np.mean(filled - free_levels))
    # Integer counting and the radial grid limit this comparison.
    assert abs(extra_levels[-1] - well_phase(depth) / np.pi) < 0.03

# Largest phase sum when s, p and d phases are all free.
phase_grid = np.arange(12) * np.pi / 12
largest_sum = 0.0
for trial in itertools.product(phase_grid, repeat=3):
    strength = np.abs(amplitude(trial, nodes)) ** 2
    value = (k_fermi**2 / 2
             * np.sum(node_weights * strength * (1 - nodes)))
    largest_sum = max(largest_sum, value)
assert np.isclose(largest_sum, 6, atol=1e-9)

# Nonmagnetic 3d impurities: displaced charge = valence electrons minus one.
valence = {"Ti": 4, "V": 5, "Cr": 6, "Mn": 7, "Fe": 8, "Co": 9, "Ni": 10}
series = {}
for name, electrons in valence.items():
    delta = np.pi * (electrons - 1) / 10
    series[name] = (delta, rho_boltzmann([0.0, 0.0, delta]))
    assert np.isclose(series[name][1], rho_limit * np.sin(delta) ** 2,
                      rtol=1e-9)
assert max(series, key=lambda name: series[name][1]) == "Cr"

# Frozen moment: two spin currents in parallel, no spin flips.
moment = 3.0
splitting = np.pi * moment / 10
rho_up = rho_boltzmann([0.0, 0.0, np.pi / 2 + splitting])
rho_down = rho_boltzmann([0.0, 0.0, np.pi / 2 - splitting])
rho_moment = 2 / (1 / rho_up + 1 / rho_down)
assert np.isclose(rho_moment, rho_limit * np.cos(splitting) ** 2, rtol=1e-9)

print(f"Lattice constant (rounded input): {lattice_angstrom:.1f} angstrom")
print(f"Lattice constant: {lattice:.4f} bohr")
print(f"Impurity fraction: {fraction:.2f}")
print(f"Electron density: {density:.5f} bohr^-3")
print(f"Fermi wave number: {k_fermi:.4f} bohr^-1")
print(f"Resonant transport cross section: {sigma_transport:.1f} bohr^2")
print(f"Resonant total cross section: {sigma_total:.1f} bohr^2")
print(f"Mean free path: {mean_free_path:.1f} bohr")
print(f"k_F times mean free path: {k_fermi * mean_free_path:.1f}")
print(f"Resonant phase sum S: {phase_sum(resonant):.3f}")
print(f"Resonant resistivity: {rho_limit:.4f} atomic units")
print(f"Atomic unit of resistivity: {resistivity_unit:.3f} microohm cm")
print(f"Resonant resistivity, formula: "
      f"{rho_limit * resistivity_unit:.2f} microohm cm")
print(f"Resonant resistivity, Boltzmann matrix: "
      f"{rho_boltzmann(resonant) * resistivity_unit:.2f} microohm cm")
print(f"d-only well radius: {well_radius:.1f} bohr")
print(f"d-only well depth at resonance: {depth_resonant:.4f} hartree")
print(f"sin(delta_2) from amplitude integral: {sine_integral:.6f}")
print(f"Box radii averaged over: {period}")
for label, depth, count in zip(
        ("full depth", "95% depth"),
        (depth_resonant, 0.95 * depth_resonant), extra_levels):
    print(f"Displaced electrons, {label}: box {10 * count:.2f}, "
          f"phase rule {10 * well_phase(depth) / np.pi:.2f}")
for name, (delta, rho) in series.items():
    print(f"{name}: displaced charge {valence[name] - 1}, "
          f"delta_2 {delta:.3f} rad, "
          f"resistivity {rho * resistivity_unit:.2f} microohm cm")
print(f"Mixed phases s, p: {mixed[0]:.1f}, {mixed[1]:.1f} rad; "
      f"S = {phase_sum(mixed):.3f}")
print(f"Resistivity with mixed phases: "
      f"{rho_boltzmann(mixed) * resistivity_unit:.2f} microohm cm")
print(f"Largest S with free s, p, d phases: {largest_sum:.3f}")
print(f"Largest s-p-d resistivity: "
      f"{4 * np.pi * fraction * largest_sum / k_fermi * resistivity_unit:.2f}"
      " microohm cm")
print(f"Frozen moment: {moment:.1f} Bohr magnetons")
print(f"Phase splitting Delta: {splitting:.3f} rad")
print(f"Reduction factor: {rho_moment / rho_limit:.3f}")
print(f"Resistivity with frozen moment: "
      f"{rho_moment * resistivity_unit:.2f} microohm cm")
print("all assertions hold")
```

Running it gives:

```
Lattice constant (rounded input): 3.6 angstrom
Lattice constant: 6.8030 bohr
Impurity fraction: 0.01
Electron density: 0.01270 bohr^-3
Fermi wave number: 0.7219 bohr^-1
Resonant transport cross section: 120.6 bohr^2
Resonant total cross section: 120.6 bohr^2
Mean free path: 65.3 bohr
k_F times mean free path: 47.1
Resonant phase sum S: 5.000
Resonant resistivity: 0.8704 atomic units
Atomic unit of resistivity: 21.740 microohm cm
Resonant resistivity, formula: 18.92 microohm cm
Resonant resistivity, Boltzmann matrix: 18.92 microohm cm
d-only well radius: 2.0 bohr
d-only well depth at resonance: 2.0611 hartree
sin(delta_2) from amplitude integral: 1.000000
Box radii averaged over: 88
Displaced electrons, full depth: box 5.00, phase rule 5.00
Displaced electrons, 95% depth: box 2.27, phase rule 2.33
Ti: displaced charge 3, delta_2 0.942 rad, resistivity 12.38 microohm cm
V: displaced charge 4, delta_2 1.257 rad, resistivity 17.12 microohm cm
Cr: displaced charge 5, delta_2 1.571 rad, resistivity 18.92 microohm cm
Mn: displaced charge 6, delta_2 1.885 rad, resistivity 17.12 microohm cm
Fe: displaced charge 7, delta_2 2.199 rad, resistivity 12.38 microohm cm
Co: displaced charge 8, delta_2 2.513 rad, resistivity 6.54 microohm cm
Ni: displaced charge 9, delta_2 2.827 rad, resistivity 1.81 microohm cm
Mixed phases s, p: 0.3, 0.1 rad; S = 5.020
Resistivity with mixed phases: 19.00 microohm cm
Largest S with free s, p, d phases: 6.000
Largest s-p-d resistivity: 22.71 microohm cm
Frozen moment: 3.0 Bohr magnetons
Phase splitting Delta: 0.942 rad
Reduction factor: 0.345
Resistivity with frozen moment: 6.54 microohm cm
all assertions hold
```
